# Why final crater depth over total time can misplace buried interfaces: test program

```python
"""
Result under test: final crater depth / total time does not locate every
interface in a sputter depth profile. For two layers the error is
    E = d1*d2*(r2 - r1)/(d1*r2 + d2*r1)      (assigned minus true depth)
d1, d2: thicknesses (nm), top layer first; r1, r2: erosion rates (nm/s).
For any stack the same form holds with the thickness and the mean rate
(thickness / time) of all material above and below the interface.
Independent road: the crater floor is marched in time from its local rate.
"""
from bisect import bisect_right
import math
import numpy as np
from scipy.constants import e as charge, N_A


def layered_rate(thicknesses, rates):
    """Local erosion rate as a function of depth and time."""
    inner_edges = list(np.cumsum(thicknesses)[:-1])
    return lambda z, t: rates[bisect_right(inner_edges, z)]


def erode(rate, final_depth, dt=0.02):
    """March the crater floor down; return times (s) and depths (nm)."""
    t, z = 0.0, 0.0
    times, depths = [t], [z]
    while z < final_depth:
        z += rate(z, t) * dt
        t += dt
        times.append(t)
        depths.append(z)
    end_time = float(np.interp(final_depth, depths, times))
    times[-1], depths[-1] = end_time, final_depth
    return np.array(times), np.array(depths)


def time_at(run, depth):
    return float(np.interp(depth, run[1], run[0]))


def assigned_depth(run, true_depth):
    """Depth given by final crater depth / total time."""
    return run[1][-1] * time_at(run, true_depth) / run[0][-1]


def error_formula(above, below, rate_above, rate_below):
    return (above * below * (rate_below - rate_above)
            / (above * rate_below + below * rate_above))


# Main example
d1, d2, r1, r2 = 100.0, 100.0, 0.5, 0.25
Z = d1 + d2
run = erode(layered_rate([d1, d2], [r1, r2]), Z)
t1, T = time_at(run, d1), run[0][-1]
mean_rate = Z / T
interface_assigned = assigned_depth(run, d1)
error = interface_assigned - d1
assert abs(t1 - d1 / r1) < 0.05
assert abs(T - (d1 / r1 + d2 / r2)) < 0.05
assert abs(error - error_formula(d1, d2, r1, r2)) < 0.03

# The error is largest at the interface
error_curve = Z * run[0] / T - run[1]
worst_time = run[0][np.argmax(np.abs(error_curve))]
assert abs(worst_time - t1) < 0.1

# Reversed order, with equal and with unequal thicknesses
reverse = erode(layered_rate([d2, d1], [r2, r1]), Z)
reverse_assigned = assigned_depth(reverse, d2)
reverse_error = reverse_assigned - d2
assert abs(reverse_error + error) < 0.05
uneven = erode(layered_rate([60.0, 140.0], [r1, r2]), Z)
uneven_back = erode(layered_rate([140.0, 60.0], [r2, r1]), Z)
assert abs(assigned_depth(uneven, 60.0) - 60.0
           + assigned_depth(uneven_back, 140.0) - 140.0) < 0.05

# Random four-layer stacks: every interface against the general formula;
# the tolerance covers the finite time step where a step crosses an edge
rng = np.random.default_rng(4)
largest_misfit = 0.0
for _ in range(5):
    d = rng.uniform(20, 120, 4)
    r = rng.uniform(0.2, 0.8, 4)
    stack_run = erode(layered_rate(d, r), float(d.sum()))
    for k in range(1, 4):
        above, below = d[:k].sum(), d[k:].sum()
        a = above / (d[:k] / r[:k]).sum()
        b = below / (d[k:] / r[k:]).sum()
        marched = assigned_depth(stack_run, above) - above
        misfit = abs(marched - error_formula(above, below, a, b))
        largest_misfit = max(largest_misfit, misfit)
assert largest_misfit < 0.1

# Three layers: one interface right by accident, the other wrong
r3 = Z / (d1 / r1 + d2 / r2)
three = erode(layered_rate([d1, d2, 100.0], [r1, r2, r3]), Z + 100.0)
three_first = assigned_depth(three, d1)
three_second = assigned_depth(three, d1 + d2)
assert abs(three_second - (d1 + d2)) < 0.05
assert abs(three_first - d1) > 30

# Bands 10 nm wide in the middle of each layer, eroding at that layer's rate
band_top = assigned_depth(run, 55.0) - assigned_depth(run, 45.0)
band_low = assigned_depth(run, 155.0) - assigned_depth(run, 145.0)
assert abs(band_top - 10 * mean_rate / r1) < 0.02
assert abs(band_low - 10 * mean_rate / r2) < 0.02

# A different stack that leaves the same interface time, total time, depth
alt_r1 = 0.25
alt_d1 = alt_r1 * d1 / r1
alt_r2 = (Z - alt_d1) / (d2 / r2)
alt = erode(layered_rate([alt_d1, Z - alt_d1], [alt_r1, alt_r2]), Z)
alt_t1, alt_T = time_at(alt, alt_d1), alt[0][-1]
assert abs(alt_t1 - t1) < 0.1 and abs(alt_T - T) < 0.1
assert abs(alt_d1 - d1) > 10

# Cure: a second crater stopped at the interface time
stopped_depth = float(np.interp(t1, run[0], run[1]))
found_r1 = stopped_depth / t1
found_r2 = (Z - stopped_depth) / (T - t1)
two_piece = np.where(run[0] <= t1, found_r1 * run[0],
                     stopped_depth + found_r2 * (run[0] - t1))
cure_misfit = float(np.max(np.abs(two_piece - run[1])))
assert cure_misfit < 0.03
assert abs(found_r1 - r1) < 1e-3 and abs(found_r2 - r2) < 1e-3

# Regime check for the lower layer as HfO2 (rough density and current)
density, current = 9.7, 200.0            # g/cm3, uA/cm2
molar_mass = 178.49 + 2 * 15.999         # g/mol
atom_density = 3 * density * N_A / molar_mass          # atoms/cm3
ion_flux = current * 1e-6 / charge                     # ions/(cm2 s)
sputter_yield = r2 * 1e-7 * atom_density / ion_flux    # atoms/ion
assert 0.3 < sputter_yield < 5

# Neglected effects, with rough sizes
blur, early, drift, skin, gauge = 1.5, 3.0, 0.05, 2.0, 0.02
sharp_rate = layered_rate([d1, d2], [r1, r2])
blurred = erode(lambda z, t: r2 + (r1 - r2)
                / (1 + math.exp((z - d1) / blur)), Z)
drifting = erode(lambda z, t: sharp_rate(z, t) * (1 - drift * t / 600), Z)
transient = erode(lambda z, t: sharp_rate(z, t) * (2 if z < skin else 1), Z)
shift_blur = assigned_depth(blurred, d1) - interface_assigned
shift_early = assigned_depth(run, d1 - early) - interface_assigned
shift_drift = assigned_depth(drifting, d1) - interface_assigned
shift_skin = assigned_depth(transient, d1) - interface_assigned
shift_gauge = gauge * interface_assigned
shift_sum = sum(abs(s) for s in (shift_blur, shift_early, shift_drift,
                                 shift_skin, shift_gauge))
assert shift_sum < abs(error) / 3

print(f"layer thicknesses, top and lower: {d1:.0f}, {d2:.0f} nm")
print(f"erosion rates, top and lower: {r1:.2f}, {r2:.2f} nm/s")
print(f"interface time: {t1:.1f} s")
print(f"total time: {T:.1f} s")
print(f"final crater depth: {Z:.0f} nm")
print(f"crater depth / total time: {mean_rate:.4f} nm/s")
print(f"plain average of the two rates: {(r1 + r2) / 2:.4f} nm/s")
print(f"assigned interface depth: {interface_assigned:.1f} nm")
print(f"error at interface: {error:.1f} nm")
print(f"error relative to true depth: {100 * error / d1:.1f} %")
print(f"apparent lower-layer thickness: {Z - interface_assigned:.1f} nm")
print(f"time of largest error: {worst_time:.1f} s")
print("time (s), true depth (nm), assigned depth (nm), error (nm):")
for t in (0, 100, 200, 300, 400, 500, 600):
    true = float(np.interp(t, run[0], run[1]))
    line = Z * t / T
    print(f"  {t:3d}  {true:6.1f}  {line:6.1f}  {line - true + 0.0:6.1f}")
print(f"reversed stack, interface time: {time_at(reverse, d2):.1f} s")
print(f"reversed stack, assigned depth: {reverse_assigned:.1f} nm")
print(f"reversed stack, error: {reverse_error:.1f} nm")
print(f"10 nm band in top layer appears as: {band_top:.2f} nm")
print(f"10 nm band in lower layer appears as: {band_low:.2f} nm")
print(f"three layers of 100 nm, third rate: {r3:.4f} nm/s")
print(f"  first interface (true {d1:.0f} nm): {three_first:.1f} nm")
print(f"  second interface (true {Z:.0f} nm): {three_second:.1f} nm")
print(f"other stack, thicknesses: {alt_d1:.0f}, {Z - alt_d1:.0f} nm")
print(f"other stack, rates: {alt_r1:.3f}, {alt_r2:.3f} nm/s")
print(f"other stack, interface and total time: {alt_t1:.1f}, {alt_T:.1f} s")
print(f"stopped crater depth: {stopped_depth:.1f} nm")
print(f"rates from two craters: {found_r1:.3f}, {found_r2:.3f} nm/s")
print(f"largest misfit of two-piece scale: {cure_misfit:.3f} nm")
print(f"largest misfit, random stacks: {largest_misfit:.3f} nm")
print(f"HfO2 density (rough): {density:.1f} g/cm3")
print(f"beam current density (rough): {current:.0f} uA/cm2")
print(f"HfO2 atom density: {atom_density:.2e} atoms/cm3")
print(f"implied HfO2 sputter yield: {sputter_yield:.2f} atoms/ion")
print("shifts of assigned interface depth from neglected effects:")
print(f"  rate blurred, length {blur:.1f} nm: {shift_blur:+.2f} nm")
print(f"  interface signal alone early by {early:.1f} nm: {shift_early:+.2f} nm")
print(f"  current falls {100 * drift:.0f} % in 600 s: {shift_drift:+.2f} nm")
print(f"  top {skin:.1f} nm at double rate: {shift_skin:+.2f} nm")
print(f"  crater read {100 * gauge:.0f} % too deep: {shift_gauge:+.2f} nm")
print(f"  sum of sizes: {shift_sum:.2f} nm")
print("no test failed")
```

It prints:

```
layer thicknesses, top and lower: 100, 100 nm
erosion rates, top and lower: 0.50, 0.25 nm/s
interface time: 200.0 s
total time: 600.0 s
final crater depth: 200 nm
crater depth / total time: 0.3333 nm/s
plain average of the two rates: 0.3750 nm/s
assigned interface depth: 66.7 nm
error at interface: -33.3 nm
error relative to true depth: -33.3 %
apparent lower-layer thickness: 133.3 nm
time of largest error: 200.0 s
time (s), true depth (nm), assigned depth (nm), error (nm):
    0     0.0     0.0     0.0
  100    50.0    33.3   -16.7
  200   100.0    66.7   -33.3
  300   125.0   100.0   -25.0
  400   150.0   133.3   -16.7
  500   175.0   166.7    -8.3
  600   200.0   200.0    -0.0
reversed stack, interface time: 400.0 s
reversed stack, assigned depth: 133.3 nm
reversed stack, error: 33.3 nm
10 nm band in top layer appears as: 6.67 nm
10 nm band in lower layer appears as: 13.33 nm
three layers of 100 nm, third rate: 0.3333 nm/s
  first interface (true 100 nm): 66.7 nm
  second interface (true 200 nm): 200.0 nm
other stack, thicknesses: 50, 150 nm
other stack, rates: 0.250, 0.375 nm/s
other stack, interface and total time: 200.0, 600.0 s
stopped crater depth: 100.0 nm
rates from two craters: 0.500, 0.250 nm/s
largest misfit of two-piece scale: 0.000 nm
largest misfit, random stacks: 0.008 nm
HfO2 density (rough): 9.7 g/cm3
beam current density (rough): 200 uA/cm2
HfO2 atom density: 8.33e+22 atoms/cm3
implied HfO2 sputter yield: 1.67 atoms/ion
shifts of assigned interface depth from neglected effects:
  rate blurred, length 1.5 nm: +0.64 nm
  interface signal alone early by 3.0 nm: -2.00 nm
  current falls 5 % in 600 s: -1.16 nm
  top 2.0 nm at double rate: -0.45 nm
  crater read 2 % too deep: +1.33 nm
  sum of sizes: 5.58 nm
no test failed
```
